**Locating the jump in a polarization drag from the relaxed-coordinate Hessian**

The program tests that a path found by dragging polarization P and relaxing an antipolar displacement u and a tetragonal-mode change s jumps where the Hessian in (u, s) alone becomes singular. In the energy, `al`, `c`, `A`, `b`, `k` and `g` are model parameters, and B = b − 2g²/k is the quartic coefficient after s is relaxed. It asserts that forward and backward drags jump at the predicted folds, and that the singular point found numerically agrees with the closed formula. It also asserts the square-root softening, the relaxed curvature, the landing point, the energy released and the work of a closed cycle. A connectivity search on the energy surface provides an independent value of the true barrier. The output shows jumps near ∓22.6 µC/cm² and a true barrier of 100 meV, against 128 meV from the P drag and 64 meV from the global minimum at each P. Dragging u instead gives a continuous path and 100 meV. Control cases assert that the forward and backward paths coincide without the double well in u, and that a singular Hessian without linear coupling can give a continuous pitchfork.

## Verification by program

```python
# RESULT UNDER TEST: when polarization P is dragged and the other coordinates
# q = (u, s) are relaxed, the path jumps where the Hessian of E in q alone
# becomes singular, and forward and backward drags jump at different P.
# Model energy per formula unit (meV):
#   E = al P^2/2 - c P u - A u^2/2 + b u^4/4 + k s^2/2 - g s u^2 - h s P^2
# P: polarization (uC/cm2); u: antipolar oxygen displacement (angstrom);
# s: change of tetragonal-mode amplitude (angstrom); h = 0 except in one check.
# B = b - 2 g^2/k is the quartic coefficient after s has been relaxed.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.ndimage import label
from scipy.optimize import root, brentq, minimize

X = sp.symbols('P u s')
PAR = sp.symbols('al A b c k g h')
P_, u_, s_ = X
al_, A_, b_, c_, k_, g_, h_ = PAR
E_sym = (al_*P_**2/2 - c_*P_*u_ - A_*u_**2/2 + b_*u_**4/4
         + k_*s_**2/2 - g_*s_*u_**2 - h_*s_*P_**2)
energy = sp.lambdify([X, PAR], E_sym)
grad_list = sp.lambdify([X, PAR], [sp.diff(E_sym, x) for x in X])
hess_list = sp.lambdify([X, PAR], sp.hessian(E_sym, X).tolist())


def grad(x, par):
    return np.array(grad_list(tuple(x), par), dtype=float)


def hess(x, par):
    return np.array(hess_list(tuple(x), par), dtype=float)


def relax(P, q, par):
    """Local descent in q = (u, s) at fixed P, with short steps."""
    q = np.array(q, dtype=float)
    for _ in range(2000):
        x = (P, q[0], q[1])
        gq = grad(x, par)[1:]
        if np.max(np.abs(gq)) < 1e-8:
            return q
        w, V = np.linalg.eigh(hess(x, par)[1:, 1:])
        step = -V @ ((V.T @ gq)/np.maximum(np.abs(w), 1.0))
        q = q + step*min(1.0, 0.02/np.linalg.norm(step))
    raise RuntimeError('relaxation did not converge')


def drag(P_values, q, par):
    path = []
    for P in P_values:
        q = relax(P, q, par)
        path.append((P, q[0], q[1]))
    return np.array(path)


al, A, b, c, k, g = 0.0625, 600.0, 4100.0, 5.0, 5000.0, 2000.0
par = (al, A, b, c, k, g, 0.0)
B = b - 2*g**2/k
volume = 33e-30                      # m^3 per formula unit, rough

# Closed formulas to be tested
u_f = np.sqrt(A/(3*B))
P_f = 2*A*u_f/(3*c)
drop = 3*A**2/(4*B)
stiff = A + c**2/al
u_0 = np.sqrt(stiff/B)
P_0 = c*u_0/al
barrier = stiff**2/(4*B)
r = al*A/c**2
field_c = (2/3)*(al/c)*stiff*np.sqrt(stiff/(3*B))

# Forward and backward drag
dP = 0.1
P_grid = 60 - dP*np.arange(1201)
fwd = drag(P_grid, (0.6, 0.1), par)
back = drag(P_grid[::-1], fwd[-1, 1:], par)[::-1]
i_f = int(np.argmax(fwd[:, 1] < 0))
i_b = len(P_grid) - 1 - int(np.argmax(back[::-1, 1] > 0))
assert P_grid[i_f] < -P_f <= P_grid[i_f - 1]
assert P_grid[i_b + 1] <= P_f < P_grid[i_b]
E_fwd = np.array([energy(tuple(x), par) for x in fwd])
E_back = np.array([energy(tuple(x), par) for x in back])
force_f = np.array([grad(x, par)[0] for x in fwd])
force_b = np.array([grad(x, par)[0] for x in back])
soft = np.array([np.linalg.eigvalsh(hess(x, par)[1:, 1:])[0] for x in fwd])


# Singular relaxed-coordinate Hessian, found without the closed formulas
def find_fold(p):
    def eqs(x):
        return [*grad(x, p)[1:], np.linalg.det(hess(x, p)[1:, 1:])/k]
    sol = root(eqs, [-20.0, 0.3, 0.03], tol=1e-13)
    assert np.max(np.abs(eqs(sol.x))) < 1e-6
    return sol.x


fold = find_fold(par)
assert np.allclose(fold[:2], [-P_f, u_f], rtol=1e-6)
H_fold = hess(fold, par)
assert H_fold[1, 1] > 0 and H_fold[2, 2] > 0

# Square-root softening from the null vector, coupling and cubic coefficient
w_fold, V_fold = np.linalg.eigh(H_fold[1:, 1:])
v = V_fold[:, 0]*np.sign(V_fold[0, 0])
coupling = v @ H_fold[1:, 0]
shift = np.array([0.0, *v])*1e-4
kappa = v @ (hess(fold + shift, par) - hess(fold - shift, par))[1:, 1:] @ v/2e-4
for d in (1e-2, 1e-4):
    q = relax(fold[0] + d, relax(-22.0, (0.4, 0.05), par), par)
    lam = np.linalg.eigvalsh(hess((fold[0] + d, *q), par)[1:, 1:])[0]
    assert abs(lam/np.sqrt(2*abs(kappa*coupling)*d) - 1) < 0.04
    y = v @ (q - fold[1:])
    assert abs(y/np.sqrt(2*abs(coupling/kappa)*d) - 1) < 0.04

# Response and relaxed curvature against finite differences
for P in (0.0, -15.0, -22.0):
    q = relax(P, (0.5, 0.1), par)
    qp, qm = relax(P + 0.005, q, par), relax(P - 0.005, q, par)
    H = hess((P, *q), par)
    slope = -np.linalg.solve(H[1:, 1:], H[1:, 0])
    assert np.allclose((qp - qm)/0.01, slope, rtol=2e-3)
    curv_fd = (energy((P + 0.005, *qp), par) - 2*energy((P, *q), par)
               + energy((P - 0.005, *qm), par))/0.005**2
    assert abs(curv_fd/(H[0, 0] + H[0, 1:] @ slope) - 1) < 2e-3
curv_near_fold = curv_fd

# Landing point, energy released, and work of the closed cycle
land = relax(fold[0], fold[1:] - 0.05*v, par)
E_fold = energy(tuple(fold), par)
drop_num = E_fold - energy((fold[0], *land), par)
assert abs(land[0] + 2*u_f) < 1e-5 and abs(drop_num - drop) < 1e-4
loop_work = trapezoid(force_f, P_grid) - trapezoid(force_b, P_grid)
assert abs(loop_work - 2*drop) < 1.0

# All stationary points of the full energy from scattered starts
rng = np.random.default_rng(1)
found = {}
for _ in range(80):
    sol = root(grad, rng.uniform([-80, -1, -0.3], [80, 1, 0.3]), args=(par,))
    if np.max(np.abs(grad(sol.x, par))) < 1e-7:
        found[round(float(sol.x[1]), 4) + 0.0] = sol.x
assert len(found) == 3
saddle = found[0.0]
well = found[max(found)]
E_well = energy(tuple(well), par)
assert np.allclose(well[:2], [P_0, u_0], rtol=1e-6)
assert np.sum(np.linalg.eigvalsh(hess(saddle, par)) < 0) == 1
saddle_soft = np.linalg.eigvalsh(hess(saddle, par)[1:, 1:])[0]
assert saddle_soft < 0 and np.all(np.linalg.eigvalsh(hess(well, par)) > 0)

# True barrier as the lowest energy level at which the wells are connected
Pg, ug = np.linspace(-80, 80, 321), np.linspace(-0.9, 0.9, 451)
PP, UU = np.meshgrid(Pg, ug, indexing='ij')
surface = energy((PP, UU, g*UU**2/k), par)
iw, jw = np.argmin(abs(Pg - well[0])), np.argmin(abs(ug - well[1]))
low, high = E_well + 2, 60.0
while high - low > 0.02:
    mid = (low + high)/2
    tags, _ = label(surface <= mid)
    joined = tags[iw, jw] == tags[-1 - iw, -1 - jw]
    low, high = (low, mid) if joined else (mid, high)
barrier_flood = high - E_well
assert abs(barrier_flood - barrier) < 0.5

# Barrier estimates from dragging and from the global minimum at each P
barrier_drag = E_fold - E_well
assert abs(np.max(E_fwd[(P_grid < P_0) & (P_grid > -P_0)]) - E_fold) < 0.3
inside = np.abs(P_grid) < P_0
barrier_env = np.max(np.minimum(E_fwd, E_back)[inside]) - E_well
assert abs(barrier_env - (barrier - A**2/(4*B))) < 0.01
assert barrier_env < barrier_flood < barrier_drag

# Dragging u instead: regular Hessian, continuous path through the saddle
x = well.copy()
u_path, min_eig = [], np.inf
for u in np.linspace(0.8, -0.8, 321):
    x[1] = u
    for _ in range(3):
        block = hess(x, par)[np.ix_([0, 2], [0, 2])]
        x[[0, 2]] -= np.linalg.solve(block, grad(x, par)[[0, 2]])
    min_eig = min(min_eig, np.linalg.eigvalsh(block)[0])
    u_path.append([*x, energy(tuple(x), par)])
u_path = np.array(u_path)
barrier_u = np.max(u_path[np.abs(u_path[:, 1]) < u_0, 3]) - E_well
assert min_eig > 0 and abs(barrier_u - barrier) < 1e-6
assert np.max(np.abs(np.diff(u_path[:, 0]))) < 1.0

# The jump precedes the opposite well only if al A/c^2 < 3
for ratio, jumped in ((2.9, True), (3.1, False)):
    p = (ratio*c**2/A, A, b, c, k, g, 0.0)
    sol = root(grad, [23.0, 0.55, 0.12], args=(p,))
    assert np.max(np.abs(grad(sol.x, p))) < 1e-6 and sol.x[1] > 0.4
    at_well = np.argmin(np.abs(P_grid + sol.x[0]))
    assert (fwd[at_well, 1] < 0) == jumped

# Control: without the double well in u, and with B > 0, there is no jump
# and no hysteresis
p = (al, -A, b, c, k, g, 0.0)
coarse = np.linspace(60, -60, 121)
one = drag(coarse, (0.3, 0.0), p)
two = drag(coarse[::-1], one[-1, 1:], p)[::-1]
assert np.max(np.abs(one - two)) < 1e-6


# Control: a singular Hessian without linear coupling can give a continuous
# pitchfork (here with no cubic term and a positive quartic term)
def pitchfork_path(values):
    y, out = 0.0, []
    for z in values:
        y = minimize(lambda t: z*t[0]**2/2 + t[0]**4/4, [y + 1e-3],
                     jac=lambda t: np.array([z*t[0] + t[0]**3]),
                     options={'gtol': 1e-10}).x[0]
        out.append(abs(y))
    return np.array(out)


z_grid = np.linspace(1, -1, 40)
p_one, p_two = pitchfork_path(z_grid), pitchfork_path(z_grid[::-1])[::-1]
assert np.max(np.abs(p_one - p_two)) < 2e-3
assert np.max(np.abs(np.diff(p_one))) < 0.25

# Field control: largest opposing slope of the relaxed energy
i_c = int(np.argmin(force_f))
assert abs(-force_f[i_c]/field_c - 1) < 1e-3 and P_grid[i_c] > -P_f
to_MVcm = 1e-3*const.e/1e-2/volume/1e8
H_well = hess(well, par)
curv_well = H_well[0, 0] - H_well[0, 1:] @ np.linalg.solve(
    H_well[1:, 1:], H_well[1:, 0])
eps_r = 1 + 1/(const.epsilon_0*curv_well*1e-3*const.e/1e-4/volume)

# Neglected effects
T, attempts = 300.0, 1e13            # K; attempts during one second
kT = const.k*T/const.e*1e3


def escape_barrier(P):
    us = np.sort(np.roots([B, 0, -A, -c*P]).real)
    e = [energy((P, u, g*u**2/k), par) for u in us]
    return e[1] - e[2]


def thermal_jump(N):
    need = kT*np.log(attempts)/N
    return brentq(lambda P: escape_barrier(P) - need, -P_f*(1 - 1e-9), 0.0)


q_zero = relax(0.0, (0.5, 0.1), par)
soft_zero = np.linalg.eigvalsh(hess((0.0, *q_zero), par)[1:, 1:])[0]
omega = np.sqrt(soft_zero*1e-3*const.e/1e-20/(16*const.atomic_mass))
zero_point = 0.5*const.hbar*omega/const.e*1e3
h_test = 0.1*A*k/(2*g*P_0**2)        # shifts A by 10 percent at P = P_0
fold_h = find_fold((al, A, b, c, k, g, h_test))

print(f'alpha = {al} meV/(uC/cm2)^2; c = {c} meV/(angstrom uC/cm2)')
print(f'A = {A:.0f} meV/angstrom^2; b = {b:.0f} meV/angstrom^4')
print(f'k = {k:.0f} meV/angstrom^2; g = {g:.0f} meV/angstrom^3')
print(f'B = {B:.0f} meV/angstrom^4; r = alpha A/c^2 = {r:.2f}')
print(f'volume per formula unit (rough) = {volume*1e30:.0f} angstrom^3')
print(f'well: P0 = {well[0]:.2f} uC/cm2, u0 = {well[1]:.4f} angstrom')
print(f'well: s0 = {well[2]:.4f} angstrom, E = {E_well:.2f} meV')
print(f'relative permittivity in the well = {eps_r:.1f}')
print(f'fold by singular Hessian: P = {fold[0]:.3f} uC/cm2')
print(f'fold: u = {fold[1]:.4f}, s = {fold[2]:.4f} angstrom')
print(f'fold: H_uu = {H_fold[1,1]:.1f}, H_ss = {H_fold[2,2]:.1f} meV/angstrom^2')
print(f'fold: H_us = {H_fold[1,2]:.1f} meV/angstrom^2')
print(f'fold: null vector (u, s) = ({v[0]:.4f}, {v[1]:.4f})')
print(f'fold: h.v = {coupling:.3f} meV/(angstrom uC/cm2)')
print(f'fold: kappa = {kappa:.1f} meV/angstrom^3')
print(f'drag step = {dP:.1f} uC/cm2')
print(f'forward jump between {P_grid[i_f-1]:.1f} and {P_grid[i_f]:.1f} uC/cm2')
print(f'backward jump between {P_grid[i_b+1]:.1f} and {P_grid[i_b]:.1f} uC/cm2')
print('P (uC/cm2), u forward, u backward (angstrom), soft eig. forward (meV/A^2)')
for P in (40, 20, 0, -20, -22, -22.6, -22.7, -40):
    i = int(np.argmin(np.abs(P_grid - P)))
    print(f'{P_grid[i]:7.1f} {fwd[i,1]:8.4f} {back[i,1]:8.4f} {soft[i]:8.1f}')
print(f'relaxed curvature at P=-22: {curv_near_fold:.3f} meV/(uC/cm2)^2')
print(f'landing u after forward jump = {land[0]:.4f} angstrom')
print(f'energy released in one jump = {drop_num:.2f} meV')
print(f'work of closed drag cycle: numeric {loop_work:.1f}, formula {2*drop:.1f} meV')
print(f'lowest relaxed-Hessian eigenvalue at saddle = {saddle_soft:.0f} meV/A^2')
print(f'true barrier: formula {barrier:.2f}, connectivity {barrier_flood:.2f} meV')
print(f'barrier from P drag = {barrier_drag:.2f} meV')
print(f'barrier from global minimum at each P = {barrier_env:.2f} meV')
print(f'barrier from u drag = {barrier_u:.2f} meV')
print(f'field magnitude at fold = {-grad(fold,par)[0]*to_MVcm:.2f} MV/cm')
print(f'field-control limit = {field_c*to_MVcm:.2f} MV/cm at P = {P_grid[i_c]:.1f} uC/cm2')
print('rough film fields: breakdown 5 MV/cm, coercive 1 MV/cm (inputs)')
print(f'field-control limit / rough breakdown = {field_c*to_MVcm/5:.1f}')
print(f'kT at {T:.0f} K = {kT:.2f} meV; escape barrier at P=0: {escape_barrier(0):.2f} meV')
print(f'attempts in one second (input) = {attempts:.0e}')
for N in (100, 1000):
    print(f'thermal jump, {N} units ({N*volume*1e27:.1f} nm^3): '
          f'P = {thermal_jump(N):.2f} uC/cm2')
print(f'zero-point energy of soft mode at P=0, mass 16 u: {zero_point:.1f} meV')
print(f'with s P^2 coupling (A shifted 10% at P0): fold P = {fold_h[0]:.2f} uC/cm2')
print('OK')
```

Printed output:

```
alpha = 0.0625 meV/(uC/cm2)^2; c = 5.0 meV/(angstrom uC/cm2)
A = 600 meV/angstrom^2; b = 4100 meV/angstrom^4
k = 5000 meV/angstrom^2; g = 2000 meV/angstrom^3
B = 2500 meV/angstrom^4; r = alpha A/c^2 = 1.50
volume per formula unit (rough) = 33 angstrom^3
well: P0 = 50.60 uC/cm2, u0 = 0.6325 angstrom
well: s0 = 0.1600 angstrom, E = -100.00 meV
relative permittivity in the well = 45.7
fold by singular Hessian: P = -22.627 uC/cm2
fold: u = 0.2828, s = 0.0320 angstrom
fold: H_uu = 256.0, H_ss = 5000.0 meV/angstrom^2
fold: H_us = -1131.4 meV/angstrom^2
fold: null vector (u, s) = (0.9753, 0.2207)
fold: h.v = -4.877 meV/(angstrom uC/cm2)
fold: kappa = 3936.5 meV/angstrom^3
drag step = 0.1 uC/cm2
forward jump between -22.6 and -22.7 uC/cm2
backward jump between 22.6 and 22.7 uC/cm2
P (uC/cm2), u forward, u backward (angstrom), soft eig. forward (meV/A^2)
   40.0   0.6093   0.6093   1616.9
   20.0   0.5583  -0.3583   1363.5
    0.0   0.4899  -0.4899   1006.4
  -20.0   0.3583  -0.5583    333.3
  -22.0   0.3205  -0.5639    159.4
  -22.6   0.2908  -0.5656     32.6
  -22.7  -0.5659  -0.5659   1402.3
  -40.0  -0.6093  -0.6093   1616.9
relaxed curvature at P=-22: -0.084 meV/(uC/cm2)^2
landing u after forward jump = -0.5657 angstrom
energy released in one jump = 108.00 meV
work of closed drag cycle: numeric 216.2, formula 216.0 meV
lowest relaxed-Hessian eigenvalue at saddle = -600 meV/A^2
true barrier: formula 100.00, connectivity 100.02 meV
barrier from P drag = 128.00 meV
barrier from global minimum at each P = 64.00 meV
barrier from u drag = 100.00 meV
field magnitude at fold = 13.73 MV/cm
field-control limit = 14.77 MV/cm at P = -19.5 uC/cm2
rough film fields: breakdown 5 MV/cm, coercive 1 MV/cm (inputs)
field-control limit / rough breakdown = 3.0
kT at 300 K = 25.85 meV; escape barrier at P=0: 36.00 meV
attempts in one second (input) = 1e+13
thermal jump, 100 units (3.3 nm^3): P = -14.39 uC/cm2
thermal jump, 1000 units (33.0 nm^3): P = -20.84 uC/cm2
zero-point energy of soft mode at P=0, mass 16 u: 8.1 meV
with s P^2 coupling (A shifted 10% at P0): fold P = -23.35 uC/cm2
OK
```
